# Barium Titanate Polarization from Born Charges and the Acoustic Sum Rule: a program that tests the result

```python
"""
Result under test: the polarization of an insulator, measured from a
centrosymmetric reference, is P = (e/volume) * sum_j integral Z_j du_j.
The Born charges Z_j sum to zero if the cell is neutral and all potentials
move with the ions, so that a rigid translation does not change P.
Z_j: Born charge in units of +e; u_j: displacement along the polar axis.

Part 1 tests this in a one-dimensional crystal (atomic units) with Gaussian
wells and one doubly filled band. Part 2 estimates P of tetragonal BaTiO3
from rough, rounded literature-size inputs and sizes neglected effects.
"""
import numpy as np
from scipy.constants import e as e_charge, epsilon_0, physical_constants

# ---------- Part 1: one-dimensional crystal, atomic units ----------
CELL = 6.0
WIDTH = 0.7
M = 12
index = np.arange(-M, M + 1)
G = 2 * np.pi * index / CELL
G_DIFF = G[:, None] - G[None, :]


def well_matrix(position, strength):
    """Plane-wave matrix of a periodic attractive Gaussian well."""
    return (-strength / CELL * np.exp(-(G_DIFF * WIDTH) ** 2 / 2)
            * np.exp(-1j * G_DIFF * position))


def solve_bands(k_points, positions, strengths):
    potential = sum(well_matrix(x, s) for x, s in zip(positions, strengths))
    h = np.repeat(potential[None, :, :], len(k_points), axis=0)
    diagonal = np.arange(len(G))
    h[:, diagonal, diagonal] += (k_points[:, None] + G) ** 2 / 2
    return np.linalg.eigh(h)


def zone(count):
    return -np.pi / CELL + 2 * np.pi / CELL * np.arange(count) / count


def momentum_elements(k_points, states):
    return np.einsum('kg,kg,kgm->km', states[:, :, 0].conj(),
                     k_points[:, None] + G, states[:, :, 1:])


def born_charges(positions, strengths, ion_charges):
    """Perturbation theory: ionic charge plus response of the filled band."""
    k_points = zone(80)
    energy, states = solve_bands(k_points, positions, strengths)
    gaps = energy[:, 1:] - energy[:, :1]
    p = momentum_elements(k_points, states)
    result = []
    for x, s, q in zip(positions, strengths, ion_charges):
        derivative = -1j * G_DIFF * well_matrix(x, s)
        coupling = np.einsum('kgm,gh,kh->km', states[:, :, 1:].conj(),
                             derivative, states[:, :, 0])
        response = np.sum((1j * p * coupling).real / gaps ** 2, axis=1)
        result.append(q + 4 * response.mean())
    return np.array(result)


def berry_dipole(positions, strengths, ion_charges):
    """Cell dipole from ion positions and the Berry-phase electron centre."""
    _, states = solve_bands(zone(400), positions, strengths)
    filled = states[:, :, 0]
    closing = np.roll(filled[0], -1)
    closing[-1] = 0
    chain = np.vstack([filled, closing])
    overlaps = np.sum(chain[:-1].conj() * chain[1:], axis=1)
    centre = -CELL / (2 * np.pi) * np.angle(np.prod(overlaps))
    return np.dot(ion_charges, positions) - 2 * centre


strengths = np.array([5.0, 2.0])
ions = np.array([1.0, 1.0])
start = np.array([0.0, CELL / 2])
shift = np.array([0.09, -0.06])

band_energy, _ = solve_bands(zone(80), start, strengths)
model_gap = band_energy[:, 1].min() - band_energy[:, 0].max()
assert model_gap > 0.1

z_start = born_charges(start, strengths, ions)
z_end = born_charges(start + shift, strengths, ions)
assert abs(z_start.sum()) < 1e-7 and abs(z_end.sum()) < 1e-7
assert abs(z_start[0]) > 0.05

# Path integral of perturbative charges against the Berry-phase dipole.
nodes, weights = np.polynomial.legendre.leggauss(6)
path_dipole = sum(
    w / 2 * np.dot(born_charges(start + (t + 1) / 2 * shift,
                                strengths, ions), shift)
    for t, w in zip(nodes, weights))
dipole_start = berry_dipole(start, strengths, ions)
berry_change = berry_dipole(start + shift, strengths, ions) - dipole_start
assert abs(path_dipole - berry_change) < 2e-4  # finite k mesh of Berry phase

# Rigid translation of every well and ion.
rigid_change = berry_dipole(start + 0.37, strengths, ions) - dipole_start
assert abs(rigid_change) < 1e-7

# Oscillator strengths against the curvature of the filled band.
k_test, step = 0.2, 1e-3
k_three = np.array([k_test - step, k_test, k_test + step])
e_three, c_three = solve_bands(k_three, start, strengths)
curvature = (e_three[0, 0] - 2 * e_three[1, 0] + e_three[2, 0]) / step ** 2
p_three = momentum_elements(k_three, c_three)
oscillator = 2 * np.sum(np.abs(p_three[1]) ** 2
                        / (e_three[1, 1:] - e_three[1, 0]))
assert abs(oscillator - (1 - curvature)) < 1e-5

# A pinned, uncharged third well breaks the rule for the mobile ions.
pinned = born_charges(np.append(start, 0.5), np.append(strengths, 1.0),
                      np.append(ions, 0.0))
mobile_sum = pinned[:2].sum()
assert abs(mobile_sum) > 0.05

# Mean of an even path charge: start value plus one third of its change.
linear_dipole = np.dot(z_start, shift)
end_dipole = np.dot(z_end, shift)
third_dipole = linear_dipole + (end_dipole - linear_dipole) / 3
assert abs(third_dipole - path_dipole) < 0.1 * abs(end_dipole - linear_dipole)

# ---------- Part 2: tetragonal BaTiO3, rough rounded inputs ----------
names = ['Ba', 'Ti', 'O chain', 'O side 1', 'O side 2']
a_axis, c_axis = 4.0, 4.04                             # angstrom
z_raw = np.array([2.8, 7.2, -5.7, -2.1, -2.1])         # cubic phase
z_tetragonal = np.array([2.8, 5.8, -4.7, -2.0, -2.0])  # polar phase
z_nominal = np.array([2.0, 4.0, -2.0, -2.0, -2.0])
u = np.array([0.0, 0.05, -0.10, -0.06, -0.06])         # angstrom, Ba fixed
volume = a_axis ** 2 * c_axis
TO_UC = e_charge * 1e20 * 100     # e/angstrom^2 to uC/cm2


def polarization(charges, displacements):
    return np.dot(charges, displacements) / volume * TO_UC


def neutralize(charges):
    return charges - charges.mean()


z_fixed = neutralize(z_raw)
p_raw = polarization(z_raw, u)
p_raw_ti = polarization(z_raw, u - u[1])
p_raw_far = polarization(z_raw, u + 1.0)
p_main = polarization(z_fixed, u)
p_main_ti = polarization(z_fixed, u - u[1])
p_main_far = polarization(z_fixed, u + 1.0)
assert abs(p_main - p_main_far) < 1e-9 and abs(p_main - p_main_ti) < 1e-9
assert abs(p_raw - p_raw_far) > 1.0
assert abs(p_main - polarization(z_raw, u - u.mean())) < 1e-9
assert 25 < p_main < 35

# Separate unit route through bohr and the atomic unit of dipole moment.
bohr = physical_constants['Bohr radius'][0]
dipole_unit = physical_constants['atomic unit of electric dipole mom.'][0]
dipole_au = np.dot(z_fixed, u) * 1e-10 / bohr
volume_au = volume * 1e-30 / bohr ** 3
p_au = dipole_au / volume_au
assert abs(p_au * dipole_unit / bohr ** 3 * 100 - p_main) < 1e-6

p_nominal = polarization(z_nominal, u)
quantum = TO_UC / a_axis ** 2
p_end = polarization(neutralize(z_tetragonal), u)
p_path = p_main + (p_end - p_main) / 3

# Independent errors of Ti, chain O and the side-O pair relative to Ba.
position_error = 0.01
independent = np.array([z_fixed[1], z_fixed[2], z_fixed[3] + z_fixed[4]])
p_error = np.linalg.norm(independent) * position_error / volume * TO_UC

pyro, warming = 0.02, 60.0        # uC/cm2/K (rough), K
p_warming = pyro * warming

# Short-circuited barrier with a vacuum-equivalent gap at each electrode.
# Linear response at fixed permittivity: a ferroelectric softens as P falls,
# so the true loss is larger, and a thin film may have no uniform polar state.
thickness, gap, permittivity = 3.0, 0.01, 50.0   # nm, nm, relative
p_si = p_main / 100
field = -2 * gap * p_si / (epsilon_0 * (thickness + 2 * gap * permittivity))
loss = epsilon_0 * (permittivity - 1) * abs(field) * 100

# Discretized Poisson equation for the same stack; potential in V.
cells = 20
widths = np.repeat([gap, thickness, gap], cells) / cells * 1e-9
eps_cells = np.repeat([1.0, permittivity, 1.0], cells) * epsilon_0
p_cells = np.repeat([0.0, p_si, 0.0], cells)
conduct = eps_cells / widths
matrix = (np.diag(conduct[:-1] + conduct[1:])
          - np.diag(conduct[1:-1], 1) - np.diag(conduct[1:-1], -1))
inner = np.linalg.solve(matrix, p_cells[:-1] - p_cells[1:])
potential = np.concatenate([[0.0], inner, [0.0]])
film_field = -(np.diff(potential) / widths)[cells + cells // 2]
assert abs(film_field / field - 1) < 1e-7

print("MODEL CRYSTAL (atomic units)")
print(f"cell length {CELL:.1f} bohr, well width {WIDTH:.1f} bohr")
print(f"well strengths {strengths[0]:.1f}, {strengths[1]:.1f} hartree bohr")
print(f"ion charges {ions[0]:.1f}, {ions[1]:.1f} e; electrons per cell 2")
print(f"start positions {start[0]:.1f}, {start[1]:.1f} bohr")
print(f"displacements {shift[0]:.2f}, {shift[1]:.2f} bohr")
print(f"band gap {model_gap:.4f} hartree")
print(f"Born charges at start {z_start[0]:.5f}, {z_start[1]:.5f} e")
print(f"Born charges at end {z_end[0]:.5f}, {z_end[1]:.5f} e")
print(f"size of charge sum at start {abs(z_start.sum()):.1e} e")
print(f"dipole change, path integral {path_dipole:.6f} e bohr")
print(f"dipole change, Berry phase {berry_change:.6f} e bohr")
print(f"dipole change, constant start charges {linear_dipole:.6f} e bohr")
print(f"dipole change, one-third rule {third_dipole:.6f} e bohr")
print(f"dipole change, rigid shift 0.37 bohr: {abs(rigid_change):.1e} e bohr")
print(f"at k = {k_test:.1f} /bohr: oscillator sum {oscillator:.6f}")
print(f"at same k: 1 - band curvature {1 - curvature:.6f}")
print(f"mobile charge sum with pinned well {mobile_sum:.4f} e")
print("BARIUM TITANATE (rough inputs)")
print(f"a {a_axis:.2f}, c {c_axis:.2f} angstrom; volume {volume:.2f} angstrom^3")
for name, raw, fixed, move in zip(names, z_raw, z_fixed, u):
    print(f"{name}: raw Z {raw:.1f} e, corrected {fixed:.2f} e, "
          f"u {move:.2f} angstrom, Z*u {fixed * move:.4f} e angstrom")
print(f"raw charge sum {z_raw.sum():.2f} e")
print(f"cell dipole, corrected {np.dot(z_fixed, u):.4f} e angstrom")
print(f"1 e/angstrom^2 = {TO_UC:.2f} uC/cm2")
print(f"P raw, Ba fixed {p_raw:.2f} uC/cm2")
print(f"P raw, Ti fixed {p_raw_ti:.2f} uC/cm2")
print(f"P raw, all shifted by 1 angstrom {p_raw_far:.2f} uC/cm2")
print(f"P corrected, Ba fixed {p_main:.2f} uC/cm2")
print(f"P corrected, Ti fixed {p_main_ti:.2f} uC/cm2")
print(f"P corrected, all shifted by 1 angstrom {p_main_far:.2f} uC/cm2")
print(f"P corrected in atomic units {p_au:.6f} e/bohr^2")
print(f"P with nominal ionic charges {p_nominal:.2f} uC/cm2")
print(f"polarization quantum e/a^2 {quantum:.1f} uC/cm2")
print("NEGLECTED EFFECTS (rough inputs)")
print("polar-phase Z (Ba, Ti, O chain, O side): "
      + ", ".join(f"{z:.1f}" for z in z_tetragonal[:4]) + " e")
print(f"P with polar-phase charges, corrected {p_end:.2f} uC/cm2")
print(f"P with path-averaged charges {p_path:.2f} uC/cm2")
print(f"P error for {position_error:.2f} angstrom errors {p_error:.2f} uC/cm2")
print(f"pyroelectric coefficient size {pyro:.2f} uC/cm2/K")
print(f"linear P loss on warming by {warming:.0f} K: {p_warming:.2f} uC/cm2")
print(f"barrier {thickness:.1f} nm, gap per electrode {gap:.2f} nm")
print(f"relative permittivity {permittivity:.0f}")
print(f"depolarizing field, formula {field / 1e8:.3f} MV/cm")
print(f"depolarizing field, Poisson {film_field / 1e8:.3f} MV/cm")
print(f"linear P loss in barrier {loss:.2f} uC/cm2")
print(f"linear loss as share of P {100 * loss / p_main:.1f} percent")
print("OK")
```

It prints:

```
MODEL CRYSTAL (atomic units)
cell length 6.0 bohr, well width 0.7 bohr
well strengths 5.0, 2.0 hartree bohr
ion charges 1.0, 1.0 e; electrons per cell 2
start positions 0.0, 3.0 bohr
displacements 0.09, -0.06 bohr
band gap 1.1513 hartree
Born charges at start -1.11712, 1.11712 e
Born charges at end -1.12478, 1.12478 e
size of charge sum at start 2.4e-14 e
dipole change, path integral -0.167951 e bohr
dipole change, Berry phase -0.167951 e bohr
dipole change, constant start charges -0.167568 e bohr
dipole change, one-third rule -0.167951 e bohr
dipole change, rigid shift 0.37 bohr: 0.0e+00 e bohr
at k = 0.2 /bohr: oscillator sum 0.987706
at same k: 1 - band curvature 0.987706
mobile charge sum with pinned well 0.2606 e
BARIUM TITANATE (rough inputs)
a 4.00, c 4.04 angstrom; volume 64.64 angstrom^3
Ba: raw Z 2.8 e, corrected 2.78 e, u 0.00 angstrom, Z*u 0.0000 e angstrom
Ti: raw Z 7.2 e, corrected 7.18 e, u 0.05 angstrom, Z*u 0.3590 e angstrom
O chain: raw Z -5.7 e, corrected -5.72 e, u -0.10 angstrom, Z*u 0.5720 e angstrom
O side 1: raw Z -2.1 e, corrected -2.12 e, u -0.06 angstrom, Z*u 0.1272 e angstrom
O side 2: raw Z -2.1 e, corrected -2.12 e, u -0.06 angstrom, Z*u 0.1272 e angstrom
raw charge sum 0.10 e
cell dipole, corrected 1.1854 e angstrom
1 e/angstrom^2 = 1602.18 uC/cm2
P raw, Ba fixed 29.30 uC/cm2
P raw, Ti fixed 29.17 uC/cm2
P raw, all shifted by 1 angstrom 31.78 uC/cm2
P corrected, Ba fixed 29.38 uC/cm2
P corrected, Ti fixed 29.38 uC/cm2
P corrected, all shifted by 1 angstrom 29.38 uC/cm2
P corrected in atomic units 0.005135 e/bohr^2
P with nominal ionic charges 15.86 uC/cm2
polarization quantum e/a^2 100.1 uC/cm2
NEGLECTED EFFECTS (rough inputs)
polar-phase Z (Ba, Ti, O chain, O side): 2.8, 5.8, -4.7, -2.0 e
P with polar-phase charges, corrected 24.70 uC/cm2
P with path-averaged charges 27.82 uC/cm2
P error for 0.01 angstrom errors 2.51 uC/cm2
pyroelectric coefficient size 0.02 uC/cm2/K
linear P loss on warming by 60 K: 1.20 uC/cm2
barrier 3.0 nm, gap per electrode 0.01 nm
relative permittivity 50
depolarizing field, formula -1.659 MV/cm
depolarizing field, Poisson -1.659 MV/cm
linear P loss in barrier 7.20 uC/cm2
linear loss as share of P 24.5 percent
OK
```
